**Quantized conductance from a trivial Majorana pair**

For two Majorana states with lead widths Γ₁ and Γ₂ and splitting energy ε, the maximum conductance is (2e²/h)[(Γ₁−Γ₂)/(Γ₁+Γ₂)]², reached at energy Ω with Ω² = ε² + Γ₁Γ₂/4. The program asserts that the full line shape agrees with an explicit two-state scattering matrix and, with Γ₂ neglected, with lattice Green functions of a trivial wire. It also asserts the splitting law Δ exp(−πB²/2αF) on three linear slopes, where Δ is the pairing, B the Zeeman energy, α the spin-orbit strength and F the slope; the lattice values lie within 2.4% of the law. In the smooth trivial wire, the inner partner has a weight of 4.4 × 10⁻⁸ under the barrier, against 0.089 for the outer one. The trivial conductance vanishes at zero energy, but the half-width of the dip corresponds to only 0.15 microkelvin. At 10 mK the trivial and topological wires, tuned to equal peak width, both give 0.978 × 2e²/h. A sharply confined trivial wire with the same barrier top gives 5 × 10⁻⁴ × 2e²/h.

## Program and output

```python
# RESULT UNDER TEST: a trivial superconducting wire with smooth confinement shows a
# practically quantized conductance peak. For two Majorana states with lead widths
# G1, G2 and splitting eps, in units of 2e^2/h,
#   G(E) = E^2 (G1-G2)^2/4 / [(E^2-Om^2)^2 + E^2 (G1+G2)^2/4], Om^2 = eps^2 + G1 G2/4.
# On a linear potential slope F the splitting is Delta*exp(-pi B^2/(2 alpha F))
# for small Delta and strong spin-orbit coupling at the Fermi points.
# Wire: H = (p^2/2m + V - mu + alpha p sigma_y) tau_z + B sigma_x + Delta tau_x.
# Energies in meV, lengths in nm. The normal lead has a single open mode.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigs, eigsh
from scipy.integrate import trapezoid
from scipy import constants as const

s0 = np.eye(2)
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])
TZ, TX, SX = np.kron(sz, s0), np.kron(sx, s0), np.kron(s0, sx)
CHIRAL = np.kron(sy, sy).real
I4 = np.eye(4)
inv = np.linalg.inv

mass = 0.015
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e3 * 1e18
kB = const.k / const.e * 1e3
a = 10.0
t = kinetic / a**2
alpha, field, delta = 40.0, 1.5, 0.25
mu_triv, mu_topo, width = 4.0, 1.0, 350.0
temperature = 0.010
half_width_target = 0.01
# Cut topological pieces have a Green function growing as 1/E; at this energy
# the recursion is still well conditioned, and it lies far below kT.
E_floor = 1e-6


def hopping(so):
    return -t * TZ + np.kron(sz, (-1j * sy).real) * so / (2 * a)


T = hopping(alpha)


def onsite(V, mu, B, gap):
    return (2 * t + V - mu) * TZ + B * SX + gap * TX


def surface(z, h, out, back):
    """Surface Green function of a semi-infinite chain by decimation."""
    es = np.zeros_like(z) + h
    e = es.copy()
    p = np.zeros_like(z) + out
    q = np.zeros_like(z) + back
    for _ in range(45):
        g = inv(z - e)
        pg, qg = p @ g, q @ g
        pq, qp = pg @ q, qg @ p
        es = es + pq
        e = e + pq + qp
        p, q = pg @ p, qg @ q
    return inv(z - es)


def lead_self_energy(z, B):
    g = surface(z + 1e-7j * I4, onsite(0, 0, B, 0), T.T, T)
    return T.T @ g @ T


def barrier(x, top, w):
    return top * np.exp(-x**2 / (2 * w**2))


def conductance(energies, mu, B, top, w):
    """Andreev conductance in units of 2e^2/h, from the lattice Green function."""
    E = np.atleast_1d(np.asarray(energies, float))
    z = E[:, None, None] * I4.astype(complex)
    V = barrier(np.arange(0, 6 * w, a), top, w)
    g = surface(z, onsite(0, mu, B, delta), T, T.T)
    for v in V[:0:-1]:
        g = inv(z - onsite(v, mu, B, delta) - T @ g @ T.T)
    sig = lead_self_energy(z, B)
    G = inv(z - onsite(V[0], mu, B, delta) - T @ g @ T.T - sig)
    gam = 1j * (sig - np.conj(np.swapaxes(sig, 1, 2)))
    Ghe = G[:, 2:, :2]
    M = gam[:, 2:, 2:] @ Ghe @ gam[:, :2, :2] @ np.conj(np.swapaxes(Ghe, 1, 2))
    return np.trace(M, axis1=1, axis2=2).real


def thermal(mu, B, top, w):
    """Thermal average; below E_floor the conductance is held at its edge value."""
    kT = kB * temperature
    E = np.geomspace(E_floor, 20 * kT, 160)
    weight = 2 * E / (4 * kT * np.cosh(E / (2 * kT))**2)
    assert abs(weight[0] + trapezoid(weight, np.log(E)) - 1) < 1e-3
    G = conductance(E, mu, B, top, w)
    return weight[0] * G[0] + trapezoid(weight * G, np.log(E))


def tune_barrier(mu):
    low, high = 0.05, 2.5
    for _ in range(25):
        mid = (low + high) / 2
        G = conductance(half_width_target, mu, field, mu + field + mid, width)[0]
        if G > 0.5:
            low = mid
        else:
            high = mid
    return mu + field + (low + high) / 2


def chain(V, mu, B, gap, so):
    n, hop = len(V), hopping(so)
    return (sp.kron(sp.diags(2 * t + V - mu), TZ)
            + sp.kron(sp.identity(n), B * SX + gap * TX)
            + sp.kron(sp.eye(n, k=1), hop) + sp.kron(sp.eye(n, k=-1), hop.T))


def long_wire(mu, top, w):
    """Wire cut off from the lead, continued to infinity on the right."""
    x = np.arange(0, 6000.0, a)
    V = barrier(x, top, w)
    g = surface(np.zeros((1, 4, 4), complex), onsite(0, mu, field, delta), T, T.T)
    last = np.zeros(len(x))
    last[-1] = 1
    H = chain(V, mu, field, delta, alpha)
    return x, V, (H + sp.kron(sp.diags(last), (T @ g[0] @ T.T).real)).tocsc()


def start(n):
    return np.random.default_rng(1).standard_normal(n)


def majorana_pair(mu, top, w):
    x, V, H = long_wire(mu, top, w)
    val, vec = eigsh(H, k=2, sigma=0, v0=start(H.shape[0]))
    phi = vec[:, np.argmax(val)].reshape(-1, 4)
    partner = phi @ CHIRAL.T
    dens = [np.sum((phi + s * partner)**2, axis=1) / 2 for s in (1, -1)]
    dens.sort(key=lambda d: -d[V > mu + field].sum())
    return max(val), x, V, dens


def open_poles(mu, top, w):
    x, V, H = long_wire(mu, top, w)
    first = np.zeros(len(x))
    first[0] = 1
    sig = lead_self_energy(np.zeros((1, 4, 4), complex), field)[0]
    H = (H + sp.kron(sp.diags(first), sig)).tocsc()
    z = eigs(H, k=4, sigma=0, v0=start(H.shape[0]).astype(complex),
             return_eigenvectors=False)
    return z[np.argsort(abs(z))][:2]


def pair_formula(E, g1, g2, eps):
    om2 = eps**2 + g1 * g2 / 4
    return (E**2 * (g1 - g2)**2 / 4
            / ((E**2 - om2)**2 + E**2 * (g1 + g2)**2 / 4))


def pair_scattering(E, g1, g2, eps):
    W = np.array([[np.sqrt(g1), np.sqrt(g1)],
                  [1j * np.sqrt(g2), -1j * np.sqrt(g2)]]) / np.sqrt(4 * np.pi)
    H = np.array([[0, 1j * eps], [-1j * eps, 0]])
    D = E * np.eye(2) - H + 1j * np.pi * W @ W.conj().T
    S = np.eye(2) - 2j * np.pi * W.conj().T @ inv(D) @ W
    assert np.allclose(S @ S.conj().T, np.eye(2))
    return abs(S[1, 0])**2


# Two-state formula against the explicit scattering matrix
rng = np.random.default_rng(3)
for _ in range(40):
    E, g1, g2, eps = rng.uniform(0.05, 1.0, 4)
    assert abs(pair_formula(E, g1, g2, eps) - pair_scattering(E, g1, g2, eps)) < 1e-10
scan = np.geomspace(1e-3, 10, 4001)
asym_peak = max(pair_scattering(E, 1.0, 0.1, 0.05) for E in scan)
assert abs(asym_peak - (0.9 / 1.1)**2) < 1e-4

print(f"hbar^2/2m = {kinetic:.1f} meV nm^2; lattice step = {a:.0f} nm")
print(f"alpha = {alpha:.0f} meV nm; B = {field} meV; Delta = {delta} meV")
print(f"2e^2/h = {2 * const.e**2 / const.h * 1e6:.3f} microsiemens")
print(f"peak for width ratio 0.1 = {asym_peak:.4f} (2e^2/h)")

# Splitting on a linear slope, extrapolated to vanishing pairing
ramp_so, ramp_B, ramp_mu = 100.0, 1.0, 10.0
print(f"slope test: alpha = {ramp_so:.0f} meV nm, B = {ramp_B} meV, mu = {ramp_mu} meV")
for exponent in (1.0, 2.0, 3.0):
    F = np.pi * ramp_B**2 / (2 * ramp_so * exponent)
    ratios = []
    for d in (0.02, 0.01):
        x = np.arange(0, (ramp_mu + 6) / F + 4 * 320 / d, a)
        H = chain(np.maximum(ramp_mu + 6 - F * x, 0), ramp_mu, ramp_B, d, ramp_so).tocsc()
        val = eigsh(H, k=2, sigma=0, v0=start(H.shape[0]), return_eigenvectors=False)
        ratios.append(min(abs(val)) / d)
    limit = 2 * ratios[1] - ratios[0]
    law = np.exp(-np.pi * ramp_B**2 / (2 * ramp_so * F))
    print(f"F = {F:.5f} meV/nm: E/Delta numeric {limit:.4f}, law {law:.4f}")
    # finite spin-orbit energy at the Fermi points leaves a few percent
    assert abs(limit / law - 1) < 0.06

# Bulk phases
for name, mu in (("trivial", mu_triv), ("topological", mu_topo)):
    critical = np.hypot(mu, delta)
    h0 = onsite(0, mu, critical, delta) + T + T.T
    assert min(abs(np.linalg.eigvalsh(h0))) < 1e-9
    assert (field > critical) == (name == "topological")
    ph = np.exp(1j * np.linspace(0, np.pi, 4001))[:, None, None]
    bulk = onsite(0, mu, field, delta) + T * ph + T.T * ph.conj()
    gap = abs(np.linalg.eigvalsh(bulk)).min()
    assert gap > 0.05
    print(f"{name}: mu = {mu} meV, critical B = {critical:.4f} meV, gap = {gap:.4f} meV")

top_triv, top_topo = tune_barrier(mu_triv), tune_barrier(mu_topo)
print(f"barrier width = {width:.0f} nm; half-height energy = {half_width_target} meV")
print(f"barrier top: trivial {top_triv:.4f} meV, topological {top_topo:.4f} meV")

# The two partners in the trivial wire
eps, x, V, dens = majorana_pair(mu_triv, top_triv, width)
under = [d[V > mu_triv + field].sum() for d in dens]
peaks = [x[np.argmax(d)] for d in dens]
u0 = np.sqrt(field**2 - delta**2)
edges = [width * np.sqrt(2 * np.log(top_triv / (mu_triv + s * u0))) for s in (1, -1)]
assert under[1] < 0.05 * under[0] and peaks[0] < peaks[1]
print(f"closed-wire splitting energy = {eps:.3e} meV")
print(f"local segment edges = {edges[0]:.0f} and {edges[1]:.0f} nm")
print(f"density maxima: outer {peaks[0]:.0f} nm, inner {peaks[1]:.0f} nm")
print(f"weight under barrier: outer {under[0]:.3e}, inner {under[1]:.3e}")

# Microscopic line shape against the pair formula with widths from the poles
z = open_poles(mu_triv, top_triv, width)
total = -2 * z.sum().imag
omega = np.sqrt(abs(z[0] * z[1]))
dip = 2 * omega**2 / total
E = np.geomspace(dip / 3, total / 2, 9)
micro = conductance(E, mu_triv, field, top_triv, width)
model = pair_formula(E, total, 0.0, omega)
assert np.max(abs(micro - model)) < 0.08
peak = conductance(omega, mu_triv, field, top_triv, width)[0]
assert 0.98 < peak < 1.001
print(f"total width from poles = {total:.5f} meV; Omega = {omega:.3e} meV")
print(f"dip half-width = {dip:.3e} meV = {dip / kB * 1e6:.3e} microkelvin")
print(f"trivial G at E = Omega: {peak:.5f} (2e^2/h)")
for e, g, m in zip(E[::2], micro[::2], model[::2]):
    print(f"E = {e:.3e} meV: G lattice {g:.4f}, pair formula {m:.4f} (2e^2/h)")

# Zero energy distinguishes the phases; finite temperature hides the difference
zero_triv = conductance(0.0, mu_triv, field, top_triv, width)[0]
zero_topo = conductance(E_floor, mu_topo, field, top_topo, width)[0]
assert abs(zero_triv) < 1e-3 and abs(zero_topo - 1) < 1e-3
warm_triv = thermal(mu_triv, field, top_triv, width)
warm_topo = thermal(mu_topo, field, top_topo, width)
sharp = thermal(mu_triv, field, top_triv, 30.0)
assert warm_triv > 0.9 and warm_topo > 0.9 and abs(warm_triv - warm_topo) < 0.08
assert sharp < 0.1
print(f"G at E = 0, trivial: {abs(zero_triv):.1e} (2e^2/h)")
print(f"G at E = {E_floor:.0e} meV, topological: {zero_topo:.6f} (2e^2/h)")
print(f"T = {temperature * 1e3:.0f} mK; kT = {kB * temperature:.3e} meV")
print(f"thermal zero-bias G, trivial smooth: {warm_triv:.4f} (2e^2/h)")
print(f"thermal zero-bias G, topological: {warm_topo:.4f} (2e^2/h)")
print(f"thermal zero-bias G, trivial sharp (30 nm): {sharp:.2e} (2e^2/h)")

for B in (1.3, 1.4, 1.5, 1.6, 1.7):
    print(f"trivial, B = {B} meV: thermal G = "
          f"{thermal(mu_triv, B, top_triv, width):.4f} (2e^2/h)")

splittings = []
for w in (60.0, 120.0, 200.0, width):
    splittings.append(majorana_pair(mu_triv, top_triv, w)[0])
    print(f"barrier width {w:.0f} nm: splitting energy {splittings[-1]:.3e} meV")
assert splittings[-1] < 0.1 * splittings[0]

print("tests ok")
```

It prints:

```
hbar^2/2m = 2540.0 meV nm^2; lattice step = 10 nm
alpha = 40 meV nm; B = 1.5 meV; Delta = 0.25 meV
2e^2/h = 77.481 microsiemens
peak for width ratio 0.1 = 0.6694 (2e^2/h)
slope test: alpha = 100 meV nm, B = 1.0 meV, mu = 10.0 meV
F = 0.01571 meV/nm: E/Delta numeric 0.3609, law 0.3679
F = 0.00785 meV/nm: E/Delta numeric 0.1345, law 0.1353
F = 0.00524 meV/nm: E/Delta numeric 0.0486, law 0.0498
trivial: mu = 4.0 meV, critical B = 4.0078 meV, gap = 0.1517 meV
topological: mu = 1.0 meV, critical B = 1.0308 meV, gap = 0.1678 meV
barrier width = 350 nm; half-height energy = 0.01 meV
barrier top: trivial 5.8175 meV, topological 2.6663 meV
closed-wire splitting energy = 1.006e-05 meV
local segment edges = 121 and 453 nm
density maxima: outer 180 nm, inner 520 nm
weight under barrier: outer 8.927e-02, inner 4.401e-08
total width from poles = 0.01999 meV; Omega = 1.144e-05 meV
dip half-width = 1.309e-08 meV = 1.519e-01 microkelvin
trivial G at E = Omega: 1.00000 (2e^2/h)
E = 4.363e-09 meV: G lattice 0.1000, pair formula 0.1000 (2e^2/h)
E = 1.697e-07 meV: G lattice 0.9941, pair formula 0.9941 (2e^2/h)
E = 6.604e-06 meV: G lattice 1.0000, pair formula 1.0000 (2e^2/h)
E = 2.569e-04 meV: G lattice 0.9993, pair formula 0.9993 (2e^2/h)
E = 9.997e-03 meV: G lattice 0.5002, pair formula 0.5000 (2e^2/h)
G at E = 0, trivial: 2.1e-11 (2e^2/h)
G at E = 1e-06 meV, topological: 1.000000 (2e^2/h)
T = 10 mK; kT = 8.617e-04 meV
thermal zero-bias G, trivial smooth: 0.9777 (2e^2/h)
thermal zero-bias G, topological: 0.9777 (2e^2/h)
thermal zero-bias G, trivial sharp (30 nm): 5.00e-04 (2e^2/h)
trivial, B = 1.3 meV: thermal G = 0.8481 (2e^2/h)
trivial, B = 1.4 meV: thermal G = 0.9428 (2e^2/h)
trivial, B = 1.5 meV: thermal G = 0.9777 (2e^2/h)
trivial, B = 1.6 meV: thermal G = 0.9911 (2e^2/h)
trivial, B = 1.7 meV: thermal G = 0.9962 (2e^2/h)
barrier width 60 nm: splitting energy 6.489e-02 meV
barrier width 120 nm: splitting energy 1.235e-02 meV
barrier width 200 nm: splitting energy 9.979e-04 meV
barrier width 350 nm: splitting energy 1.006e-05 meV
tests ok
```
